# Why Hydrogen Raises Mg Solubility and Suppresses Nitrogen Vacancies in GaN

## Acceptor, hydrogen and holes alone

Consider GaN at its growth temperature $T$, in contact with a magnesium source that fixes the Mg chemical potential. Suppose first that the only charged species are Mg acceptors on gallium sites, $\mathrm{Mg}^-$, interstitial hydrogen donors, $\mathrm{H}^+$, and holes. Measure the Fermi level $E_F$ from the top of the valence band and write

$$x=e^{E_F/kT}.$$

A negative defect becomes cheaper as $E_F$ rises and a positive one becomes dearer, so the densities are

$$[\mathrm{Mg}^-]=K_{\rm Mg}x,\qquad [\mathrm{H}^+]=K_{\rm H}/x,\qquad p=K_p/x .$$

Each $K$ is the value this dilute law gives at $E_F=0$. It is a prefactor and may exceed the density of available sites; only the densities at the actual $E_F$ must be small. Neutrality requires $K_{\rm Mg}x=(K_p+K_{\rm H})/x$, hence

$$x=\sqrt{\frac{K_p+K_{\rm H}}{K_{\rm Mg}}},\qquad
\frac{[\mathrm{Mg}^-]_{\text{with H}}}{[\mathrm{Mg}^-]_{\text{no H}}}=\sqrt{1+\frac{K_{\rm H}}{K_p}} .$$

Without hydrogen, each ionized acceptor must be balanced by a hole. Supplying those holes takes a low Fermi level, and a low Fermi level makes the next acceptor expensive: Mg limits its own solubility. Hydrogen supplies positive charge at a higher Fermi level, which relaxes this limit.

The higher Fermi level is a comparison with hydrogen-free growth. Mg still pulls $E_F$ below the position it would have in undoped material at the same hydrogen activity. In the example below, $E_F$ also stays below its undoped, hydrogen-free position; hydrogen makes the fall smaller. It does not create holes during growth, since $p=K_p/x$ decreases.

## Equilibrium densities and native donors

The density law follows from minimizing the grand potential under neutrality. For dilute defects on $N$ sites per volume, the grand potential per volume is

$$\Omega=\sum_i c_i\left[E_i+kT\left(\ln\frac{c_i}{N}-1\right)\right].$$

Here $c_i$ is a density and $E_i$ the formation free energy at $E_F=0$, apart from the entropy of placing defects on sites. It contains the chemical potentials of the atoms exchanged. For carriers, $N$ is replaced by the effective density of band states. Adding $E_F\sum_iq_ic_i$ to impose neutrality, with $q_i$ the charge in units of $e$, and setting the derivative to zero gives

$$E_i+kT\ln(c_i/N)+q_iE_F=0
\quad\Longrightarrow\quad
c_i=K_ix^{-q_i},\quad K_i=Ne^{-E_i/kT}.$$

The multiplier is the Fermi level, because forming a defect of charge $q_i$ transfers $q_i$ electrons to the electron reservoir. For carriers, $K_p=N_v$ and $K_n=N_ce^{-E_g/kT}$, where $E_g$ is the gap.

The third defect species is the nitrogen vacancy, a native donor, taken in the charge states $V^+$ and $V^{3+}$:

$$[V^+]=K_1/x,\qquad [V^{3+}]=K_3/x^3 .$$

A rise in $E_F$ therefore suppresses $V^{3+}$ much more strongly than $V^+$. Neutrality now reads

$$(K_{\rm Mg}+K_n)x=\frac{K_p+K_{\rm H}+K_1}{x}+\frac{3K_3}{x^3}.$$

Set $B=K_{\rm Mg}+K_n$ and $A=K_p+K_{\rm H}+K_1$. Multiplication by $x^3$ gives $Bx^4-Ax^2-3K_3=0$, a quadratic in $x^2$. Its two roots have the negative product $-3K_3/B$, so one is positive:

$$x^2=\frac{A+\sqrt{A^2+12BK_3}}{2B}.$$

The model assumes nondegenerate carriers and leaves out $\mathrm H^-$, $V^{2+}$, other native defects, vacancy complexes and long-range interactions between defects.

## Why the direction is general

Let $u=\ln x=E_F/kT$. The total charge density is $\rho=\sum_iq_iK_ie^{-q_iu}$, and its derivatives are

$$\frac{\partial\rho}{\partial u}=-\sum_iq_i^2c_i\equiv-S,\qquad
\frac{\partial\rho}{\partial\ln K_{\rm H}}=[\mathrm H^+].$$

Since $\rho$ must stay zero, $-S\,du+[\mathrm H^+]\,d\ln K_{\rm H}=0$, and

$$\frac{dE_F}{d\ln K_{\rm H}}=kT\frac{[\mathrm H^+]}{S}>0 .$$

Every term in $S$ is positive. Within this model the Fermi level therefore rises with hydrogen activity whatever the formation energies. The logarithms of $[\mathrm{Mg}^-]$, $[V^+]$ and $[V^{3+}]$ respond with $+1$, $-1$ and $-3$ times $[\mathrm H^+]/S$. These slopes agree with finite differences of numerical neutrality solutions, and the signs held in 100 randomly altered sets of formation energies.

The response has a ceiling. All negative species here are singly charged, so they contribute to $S$ an amount equal to the total positive charge, which is at least $[\mathrm H^+]$. Hydrogen itself contributes another $[\mathrm H^+]$. Thus $S\ge2[\mathrm H^+]$ and the response is at most one half. It approaches one half when $\mathrm H^+$ and $\mathrm{Mg}^-$ carry nearly all the charge; then

$$[\mathrm{Mg}^-]\approx[\mathrm H^+]\approx\sqrt{K_{\rm Mg}K_{\rm H}} .$$

For an ideal $\mathrm H_2$ gas of pressure $P$, $\mu_{\rm H}=\tfrac12\mu_{\rm H_2}=\text{const}+\tfrac12kT\ln P$, so $K_{\rm H}\propto P^{1/2}$. In the hydrogen-dominated limit,

$$[\mathrm{Mg}^-]\propto P^{1/4},\qquad [V^+]\propto P^{-1/4},\qquad [V^{3+}]\propto P^{-3/4}.$$

## How large the effect is

The following round parameters serve as a model of GaN:Mg at 1300 K, where $kT=0.1120$ eV. They are neither measured nor computed from first principles. The site density is $N=4.4\times10^{22}\ \mathrm{cm^{-3}}$, the gap 3.0 eV, and the hole and electron masses 1.5 and 0.2 electron masses. The formation energies at $E_F=0$ are 1.8 eV for $\mathrm{Mg}^-$, $-0.2$ eV for $\mathrm H^+$, 0.4 eV for $V^+$ and $-1.0$ eV for $V^{3+}$. A negative value at $E_F=0$ does not mean an unstable crystal, because neutrality places $E_F$ elsewhere. In $\mathrm{cm^{-3}}$,

$$K_{\rm Mg}=4.627\times10^{15},\quad K_{\rm H}=2.623\times10^{23},\quad K_p=4.159\times10^{20},$$

$$K_1=1.238\times10^{21},\qquad K_3=3.313\times10^{26}.$$

The electron term, $K_n=4.7\times10^7$, is negligible beside $K_{\rm Mg}$.

Without hydrogen, $A=K_p+K_1=1.654\times10^{21}$ and $12BK_3=1.839\times10^{43}$, so

$$x^2=\frac{1.654\times10^{21}+4.597\times10^{21}}{2(4.627\times10^{15})}=6.75\times10^5,$$

which gives $x=822$ and $E_F=kT\ln x=0.752$ eV. With hydrogen, $A=2.640\times10^{23}$. The vacancy term under the root is then negligible, and

$$x^2\approx\frac{A}{B}=5.70\times10^7,\qquad x\approx7550,\qquad E_F=1.000\ \text{eV}.$$

Undoped, hydrogen-free material would have $E_F=1.747$ eV. Mg lowers this by 0.995 eV, and hydrogen restores 0.248 eV.

This modest shift is $2.2\,kT$, and it changes the densities as follows:

- $[\mathrm{Mg}^-]$ rises from $3.80\times10^{18}$ to $3.49\times10^{19}\ \mathrm{cm^{-3}}$, a factor of 9.2.
- $[V^+]$ falls from $1.51\times10^{18}$ to $1.64\times10^{17}\ \mathrm{cm^{-3}}$, by the same factor.
- $[V^{3+}]$ falls from $5.97\times10^{17}$ to $7.7\times10^{14}\ \mathrm{cm^{-3}}$, by $9.19^3\approx776$.
- The hole density during growth falls from $5.06\times10^{17}$ to $5.5\times10^{16}\ \mathrm{cm^{-3}}$.

The vacancy total falls by a factor of 12.8. With the same $K$ values but no vacancies, the opening formula would give an Mg gain of $\sqrt{1+2.623\times10^{23}/4.159\times10^{20}}\approx25$. The gain is smaller here because vacancies already hold $E_F$ up in hydrogen-free growth. Hydrogen takes over that role from them.

The densities were also obtained from sums over neutral sets of integer defect and carrier numbers in a finite box, a calculation that has no Fermi level as an unknown. The largest deviation, relative to the formulas, was 0.11 percent.

### How much hydrogen is needed

The scan below gives the $\mathrm H_2$ pressure relative to the case above, with all other chemical potentials held fixed.

| $P/P_{\rm ref}$ | $E_F$ (eV) | $[\mathrm{Mg}^-]$ (cm⁻³) |
|---|---|---|
| $10^{-6}$ | 0.755 | $3.91\times10^{18}$ |
| $10^{-4}$ | 0.780 | $4.89\times10^{18}$ |
| $10^{-2}$ | 0.875 | $1.14\times10^{19}$ |
| $1$ | 1.000 | $3.49\times10^{19}$ |

At the reference pressure the exponent of $[\mathrm{Mg}^-]$ is 0.248, close to the limiting value $1/4$. At a relative pressure of $10^{-6}$ hydrogen carries only 8 percent of the positive charge, and the response is weak. At $10^{-4}$ it carries about half.

The hydrogen activity needed for a chosen gain $r$ follows by putting $x=rx_0$ into neutrality, where $x_0$ is the hydrogen-free value:

$$K_{\rm H}=Br^2x_0^2-\frac{3K_3}{r^2x_0^2}-K_p-K_1 .$$

For $r=2$ the terms are $(12.50-0.37-1.65)\times10^{21}=1.05\times10^{22}\ \mathrm{cm^{-3}}$. This is 0.040 of the reference activity, and hence a relative pressure of $0.040^2=1.6\times10^{-3}$.

## Neutral magnesium and Mg–H pairs

Total Mg also includes neutral forms. Their densities do not depend on $E_F$, and at fixed chemical potentials they do not enter neutrality.

An acceptor with a bound hole has formation energy $E_{\rm Mg}-\varepsilon_A$, where $\varepsilon_A$ is the acceptor level above the valence band. With degeneracy factor $g$,

$$[\mathrm{Mg}^0]=gK_{\rm Mg}e^{\varepsilon_A/kT}.$$

For $g=4$ and $\varepsilon_A=0.2$ eV this is $1.10\times10^{17}\ \mathrm{cm^{-3}}$, with or without hydrogen.

A neutral Mg–H pair has formation energy $E_{\rm Mg}+E_{\rm H}-E_b$, where $E_b$ is the binding energy. With one pair configuration per site,

$$[\mathrm{MgH}]=Ne^{-(E_{\rm Mg}+E_{\rm H}-E_b)/kT}=\frac{K_{\rm Mg}K_{\rm H}}{N}e^{E_b/kT}.$$

For $E_b=0.7$ eV the result is $1.43\times10^{19}\ \mathrm{cm^{-3}}$. Closed-box counts of bound holes and bound hydrogen agree with both formulas within the 0.3 percent tolerance set for them.

Total Mg thus rises from $3.91\times10^{18}$ to $4.93\times10^{19}\ \mathrm{cm^{-3}}$, a factor of 12.6. Without pairs the factor would be 9.0. Of the added Mg, 69 percent is $\mathrm{Mg}^-$, admitted by the higher Fermi level, and 31 percent is in pairs, admitted by binding. The second part is a real solubility gain, but not a Fermi-level effect. The pair density grows as $P^{1/2}$, whereas $[\mathrm{Mg}^-]$ grows only as about $P^{1/4}$ near the reference pressure.

## Why the donor must leave

High Mg solubility is useful only if the compensating donor can be removed. Suppose that hydrogen leaves at a temperature where Mg and vacancies no longer form, move or disappear. The vacancies can still change charge. Since

$$\frac{[V^{3+}]}{[V^+]}=\frac{K_3}{K_1x^2}=e^{2(E_V-E_F)/kT},\qquad E_V=\frac{E_1-E_3}{2}=0.70\ \text{eV},$$

with $E_1$ and $E_3$ the formation energies of $V^+$ and $V^{3+}$ at $E_F=0$, nearly all vacancies are triply charged in good p-type material, where $E_F$ lies well below $E_V$. The net acceptor density to aim for is therefore

$$N_{\rm net}=[\mathrm{Mg}]_{\rm total}-3[V]_{\rm total}.$$

Growth neutrality gives $[\mathrm{Mg}^-]=p+[\mathrm H^+]+[V^+]+3[V^{3+}]-n$. Adding $[\mathrm{Mg}^0]+[\mathrm{MgH}]$ and subtracting $3[V^+]+3[V^{3+}]$ yields

$$N_{\rm net}=p+[\mathrm{Mg}^0]-n-2[V^+]+[\mathrm H^+]+[\mathrm{MgH}],$$

with growth-temperature densities on the right. In hydrogen-free growth the last two terms vanish, and

$$N_{\rm net}=(0.506+0.110-3.013)\times10^{18}=-2.40\times10^{18}\ \mathrm{cm^{-3}}.$$

With hydrogen, $[\mathrm H^+]$ and $[\mathrm{MgH}]$ dominate and $N_{\rm net}=+4.88\times10^{19}\ \mathrm{cm^{-3}}$. In this example the density of hydrogen present during growth, free and paired, nearly equals the net acceptor density after its removal. With too little hydrogen, the term $-2[V^+]$ still makes $N_{\rm net}$ negative, as it does at a relative pressure of $10^{-6}$.

A donor that stays behind suppresses vacancies too, but it cancels the extra acceptors it admits. Replace $\mathrm H^+$ by an equal density of permanent singly charged donors. The growth Fermi level and $[\mathrm{Mg}^-]=3.49\times10^{19}\ \mathrm{cm^{-3}}$ are unchanged, but the donor charge must be subtracted after cooling. What remains is $p+[\mathrm{Mg}^0]-n-2[V^+]=-1.6\times10^{17}\ \mathrm{cm^{-3}}$. A denser retained donor lowers $p$ and $[V^+]$ further as $1/x$ and can make this balance positive, but in this example it stays below $[\mathrm{Mg}^0]=1.1\times10^{17}\ \mathrm{cm^{-3}}$, far short of the hydrogen result.

### Holes at 300 K

Let $N_A$ be the total Mg density and $V$ the total vacancy density. If $N_{\rm net}>0$ and all vacancies are triply charged, neutrality is $p+3V=[\mathrm{Mg}^-]$. The ionized part of the Mg is

$$[\mathrm{Mg}^-]=\frac{N_A}{1+g e^{(\varepsilon_A-E_F)/kT}}=\frac{N_A}{1+p/M},\qquad M=\frac{N_v}{g}e^{-\varepsilon_A/kT},$$

where $e^{-E_F/kT}=p/N_v$ was used. Multiplying $p+3V=N_A/(1+p/M)$ by $M+p$ gives $(p+3V)(p+M)=N_AM$, or

$$p(p+3V)=M(N_{\rm net}-p).$$

Because $N_v\propto T^{3/2}$, its value at 300 K is $4.16\times10^{20}(300/1300)^{3/2}=4.61\times10^{19}\ \mathrm{cm^{-3}}$, so $M=5.0\times10^{15}\ \mathrm{cm^{-3}}$. With $3V=4.94\times10^{17}\ \mathrm{cm^{-3}}$, the positive root is $p=3.1\times10^{17}\ \mathrm{cm^{-3}}$. This is 0.6 percent of $N_{\rm net}$, mainly because most acceptors hold their holes at 300 K. The remaining vacancies lower $p$ further: with $V=0$ and the same $N_{\rm net}$, the equation gives $4.9\times10^{17}\ \mathrm{cm^{-3}}$.

The sample grown without hydrogen has $V<N_A<3V$. Its vacancies absorb the acceptor charge with a mean charge of $3.91/2.10=1.86$, which requires both charge states and so pins $E_F$ near $E_V$. The full solution gives $E_F=0.704$ eV and $p=7\times10^7\ \mathrm{cm^{-3}}$. The retained-donor sample is pinned in the same way, with $p=8\times10^7\ \mathrm{cm^{-3}}$. This pinning depends on the chosen vacancy energies. With both raised by 0.8 eV, the hydrogen-free sample reaches $p\approx7\times10^{16}\ \mathrm{cm^{-3}}$, whereas the retained-donor sample stays compensated by its donors, with $p\approx2\times10^{13}\ \mathrm{cm^{-3}}$. The expression for $N_{\rm net}$ holds for any formation energies, as long as $E_V$ lies well above the final Fermi level.

## Consequences for growth and calculation

**Supply hydrogen during growth and remove it afterwards.** Removal must be cool enough to keep vacancies from forming again. If the sample returned to full equilibrium at 1300 K without hydrogen, with the Mg and all other chemical potentials as during growth, Mg and vacancies would return to their hydrogen-free densities, and the excess Mg would leave solution.

**Identify what limits the Mg content.** The solubility gain assumes a fixed Mg chemical potential. If the supply instead fixes the total Mg, and neutral forms are a small part of it, then $[\mathrm{Mg}^-]$ is nearly fixed as well. Hydrogen cannot raise it, but still suppresses vacancies. Suppose also that pairs are few compared with free hydrogen; since $[\mathrm{MgH}]/[\mathrm H^+]=[\mathrm{Mg}^-]e^{E_b/kT}/N$, this is a condition on the Mg density. Then $[\mathrm{Mg}^-]$ responds neither to $E_F$ nor to $K_{\rm H}$, and its term drops out of the restoring sum:

$$\frac{dE_F}{d\ln K_{\rm H}}=kT\frac{[\mathrm H^+]}{S-[\mathrm{Mg}^-]} .$$

The Fermi level now responds more strongly. If pairs are not few compared with $\mathrm H^+$, pairing removes $\mathrm{Mg}^-$ as $K_{\rm H}$ rises and can add to the response: for a fixed total of $4.9\times10^{19}\ \mathrm{cm^{-3}}$ at a relative pressure of $10^{-6}$, neutral forms are 8 percent of the Mg, yet the response is 1.4 times this formula. In the hydrogen-dominated limit $x\approx K_{\rm H}/[\mathrm{Mg}^-]$, so $[V^+]\propto P^{-1/2}$ and $[V^{3+}]\propto P^{-3/2}$.

**Solve for the Fermi level in defect calculations.** Formation energies at the valence-band edge do not give the solubility: at $E_F=0$ this model would have only $4.6\times10^{15}\ \mathrm{cm^{-3}}$ of $\mathrm{Mg}^-$. Hydrogen belongs in the growth neutrality condition, followed by a second calculation with Mg and vacancies frozen. Neutrality also redistributes energy errors. An error $\delta E_{\rm H}$ changes $\ln K_{\rm H}$ by $-\delta E_{\rm H}/kT$ and $\ln[\mathrm{Mg}^-]$ by $-0.497\,\delta E_{\rm H}/kT$. At fixed $E_F$, an error of 0.1 eV would change $[\mathrm H^+]$ by a factor $e^{0.1/0.112}\approx2.4$ and leave the other charged species untouched; the pair density, at fixed $E_b$, would change by the same factor. With neutrality, to linear order in the exponent, $\ln[\mathrm H^+]$ changes by only $-(1-0.497)\,\delta E_{\rm H}/kT$, a factor of about 1.6. But $[\mathrm{Mg}^-]$ now also changes by about 1.6, and $[V^{3+}]$, with three times the exponent, by about 3.8.

**Check that hydrogen is still a donor.** If $E_F$ rises far enough for $\mathrm H^-$ to matter, hydrogen starts to compensate itself and the formulas above fail. They also need revision when a donor left out of the model carries much of the positive charge, when vacancy–hydrogen complexes are abundant, or when surface kinetics rather than equilibrium sets the composition. The remaining values are in the numerical output.

## Calculated quantities

```
Growth T = 1300 K; kT = 0.11203 eV
Sites N = 4.40e+22 cm^-3; gap = 3.00 eV
Band masses: hole 1.5, electron 0.2 m_e
Mg-: E(0) = 1.80 eV; K = 4.6270e+15 cm^-3
H+: E(0) = -0.20 eV; K = 2.6230e+23 cm^-3
V+: E(0) = 0.40 eV; K = 1.2381e+21 cm^-3
V3+: E(0) = -1.00 eV; K = 3.3129e+26 cm^-3
K_p = 4.1586e+20 cm^-3; K_n = 4.7434e+07 cm^-3
Acceptor level = 0.20 eV; degeneracy = 4
Mg-H binding energy = 0.70 eV
E_F undoped, no H = 1.7466 eV
E_F with Mg, no H = 0.7519 eV; x = 821.86
E_F with Mg and H = 1.0004 eV; x = 7553.21
Fermi-level rise from H = 0.2485 eV
Growth densities in cm^-3: without H, with H
  Mg-: 3.8027e+18, 3.4949e+19
  H+: 0.0000e+00, 3.4727e+19
  V+: 1.5064e+18, 1.6392e+17
  V3+: 5.9677e+17, 7.6879e+14
  holes: 5.0599e+17, 5.5057e+16
  electrons: 3.8984e+10, 3.5828e+11
Mg- gain = 9.190 (ratio)
V+ reduction = 9.190 (ratio)
V3+ reduction = 776.2 (ratio)
Total vacancy reduction = 12.77 (ratio)
Neutral Mg0, both cases = 1.1033e+17 cm^-3
Mg-H pairs, with H = 1.4268e+19 cm^-3
Total Mg: no H 3.9131e+18, with H 4.9327e+19 cm^-3
Total Mg gain = 12.606 (ratio)
Gain without pairs = 8.959 (ratio)
Total V: no H 2.1032e+18, with H 1.6468e+17 cm^-3
S with H = 6.9902e+19 cm^-3; [H+]/S = 0.4968
Pressure exponent of Mg- = 0.2484
Relative H2 pressure: E_F (eV), Mg-, V+, V3+ (cm^-3)
  1e-06: 0.7550, 3.912e+18, 1.465e+18, 5.483e+17
  1e-04: 0.7800, 4.890e+18, 1.172e+18, 2.807e+17
  1e-02: 0.8748, 1.139e+19, 5.029e+17, 2.220e+16
  1e+00: 1.0004, 3.495e+19, 1.639e+17, 7.688e+14
After H removal, T = 300 K; kT = 0.02585 eV
V (3+/+) level = 0.70 eV
Frozen samples: N_net (cm^-3), E_F (eV), holes (cm^-3)
  grown without H: -2.3966e+18, 0.7036, 6.970e+07
  grown with H: 4.8833e+19, 0.1297, 3.055e+17
  donor retained: -1.6244e+17, 0.6996, 8.131e+07
Retained-donor growth: Mg- = 3.4949e+19 cm^-3
Largest neutral-box deviation = 0.109 percent
```
